# Nonlinear Hall current from the Berry curvature dipole, and its symmetry limits

Before a dense Brillouin-zone mesh is spent on the nonlinear Hall response of a two-dimensional crystal, one must decide whether the Berry curvature dipole can be nonzero at all, and along which axis the field should then be applied. Both answers follow from the form of the second-order current. With two or more mirror lines in the layer the dipole vanishes and the mesh would converge to zero; with a single mirror line the driving field should be perpendicular to it.

Take independent electrons of charge $-e$ in bands $\varepsilon(\mathbf k)$ with cell-periodic states $|u\rangle$. A uniform field moves the wave vector according to $\hbar\dot{\mathbf k}=-e\mathbf E$. If this motion is slow compared with the interband frequencies, the Schrödinger equation gives band $n$ a small admixture of each other band $m$. Projecting $i\hbar\partial_t\psi=H\psi$ on $\langle u_m|$ gives $i\hbar\langle u_m|\partial_tu_n\rangle+\varepsilon_nc_m=\varepsilon_mc_m$, so
$$c_m=-\frac{i\hbar\langle u_m|\partial_t u_n\rangle}{\varepsilon_n-\varepsilon_m}.$$
The velocity is the mean of $\partial_aH/\hbar$. Differentiating $H|u_n\rangle=\varepsilon_n|u_n\rangle$ gives $\langle u_n|\partial_aH|u_m\rangle=(\varepsilon_n-\varepsilon_m)\langle\partial_au_n|u_m\rangle$, and the energy denominators cancel:
$$\dot r_a=\frac{\partial_a\varepsilon}{\hbar}-i\big(\langle\partial_au|\partial_tu\rangle-\langle\partial_tu|\partial_au\rangle\big).$$
The term $m=n$ may be included in the sum because it cancels in the difference. With $\partial_t=\dot{\mathbf k}\cdot\partial_{\mathbf k}$, $\mathbf A=i\langle u|\partial_{\mathbf k}u\rangle$ and
$$\Omega=\partial_xA_y-\partial_yA_x=i\big(\langle\partial_xu|\partial_yu\rangle-\langle\partial_yu|\partial_xu\rangle\big),$$
this becomes
$$\dot{\mathbf r}=\frac{1}{\hbar}\partial_{\mathbf k}\varepsilon-\dot{\mathbf k}\times\Omega\hat{\mathbf z}=\frac{1}{\hbar}\partial_{\mathbf k}\varepsilon+\frac e\hbar\,\Omega\,\mathbf E\times\hat{\mathbf z}.$$
The second part is the anomalous velocity, perpendicular to the field.

Let $\mathbf E(t)=\mathrm{Re}\{\boldsymbol{\mathcal E}e^{i\omega t}\}$, and let the occupation $f$ relax to the Fermi function $f_0$ in one constant time $\tau$:
$$\partial_tf-\frac e\hbar\mathbf E\cdot\partial_{\mathbf k}f=-\frac{f-f_0}{\tau}.$$
To first order $f_1(t)=\mathrm{Re}\{f_\omega e^{i\omega t}\}$. Inserting this gives $(i\omega+1/\tau)f_\omega=(e/\hbar)\boldsymbol{\mathcal E}\cdot\partial_{\mathbf k}f_0$, hence
$$f_\omega=\frac{e\tau}{\hbar(1+i\omega\tau)}\,\boldsymbol{\mathcal E}\cdot\partial_{\mathbf k}f_0.$$
The anomalous velocity already contains one power of the field, so at second order it is weighted with $f_1$. Writing $\int_k=\int d^2k/(2\pi)^2$, with a sum over bands understood,
$$\mathbf j^{(2)}(t)=-\frac{e^2}{\hbar}\,\mathbf E\times\hat{\mathbf z}\int_kf_1\Omega.$$
The integrand is periodic in the Brillouin zone, so integration by parts leaves no boundary term:
$$\int_k\Omega\,\partial_af_0=-D_a,\qquad D_a=\int_kf_0\,\partial_a\Omega.$$
The vector $\mathbf D$ is the Berry curvature dipole, a length in two dimensions. The left side contains $\partial_af_0$, so at low temperature $\mathbf D$ is a property of the Fermi contour, and a filled band contributes nothing. The two minus signs cancel. For two oscillating factors,
$$\mathrm{Re}\{ae^{i\omega t}\}\,\mathrm{Re}\{be^{i\omega t}\}=\tfrac12\mathrm{Re}\{a^*b\}+\tfrac12\mathrm{Re}\{ab\,e^{2i\omega t}\},$$
so the current is $\mathbf j(0)+\mathrm{Re}\{\mathbf j(2\omega)e^{2i\omega t}\}$ with
$$\mathbf j(2\omega)=\frac{e^3\tau}{2\hbar^2(1+i\omega\tau)}(\boldsymbol{\mathcal E}\times\hat{\mathbf z})(\mathbf D\cdot\boldsymbol{\mathcal E}),$$
$$\mathbf j(0)=\mathrm{Re}\left\{\frac{e^3\tau}{2\hbar^2(1+i\omega\tau)}(\boldsymbol{\mathcal E}^*\times\hat{\mathbf z})(\mathbf D\cdot\boldsymbol{\mathcal E})\right\}.$$
For linear polarization both currents are perpendicular to the field and do no work on it. When $\omega\tau\gg1$ while $\hbar\omega$ is still far below the interband energies, $\mathbf j(2\omega)$ tends to a value independent of $\tau$, a quarter period out of phase with the square of the field, while the static current of a linearly polarized field falls as $1/(\omega^2\tau)$.

It remains to show what time reversal does to this term and to its competitors. The time-reversed partner of $|u(\mathbf k)\rangle$ is $\Theta|u(\mathbf k)\rangle$ at $-\mathbf k$, where the antiunitary $\Theta$ obeys $\langle\Theta a|\Theta b\rangle=\langle b|a\rangle$. The connection of the partner is therefore
$$\mathbf A'(-\mathbf k)=-i\langle\partial_{\mathbf k}u|u\rangle=i\langle u|\partial_{\mathbf k}u\rangle=\mathbf A(\mathbf k),$$
where the first minus sign comes from differentiating with respect to $-\mathbf k$ and the second step from normalization. Its curl acquires one more sign, so, pairing each band with its partner,
$$\varepsilon(-\mathbf k)=\varepsilon(\mathbf k),\qquad\Omega(-\mathbf k)=-\Omega(\mathbf k).$$
The linear anomalous Hall current, proportional to $\int_kf_0\Omega$, vanishes. The gradient of an odd function is even, so $\mathbf D$ is not forced to vanish.

The competing terms of order $\tau^2$ and $\tau^0$ do vanish. The second-order occupation is proportional to $\tau^2$ and contains two derivatives of $f_0$; it is even in $\mathbf k$, the band velocity is odd, and their product integrates to zero. A static field also deforms the bands themselves. Since $e\mathbf E\cdot\mathbf r$ is unchanged by time reversal, the deformed energy stays even and the deformed curvature odd, and with an even equilibrium occupation these $\tau^0$ terms cancel between $\mathbf k$ and $-\mathbf k$. What is left at low frequency is proportional to $\tau$, up to interband corrections that are smaller by about the square of $\hbar/\tau$ or $\hbar\omega$ over the gap. In a static field the current changes sign under time reversal while the square of the field does not, so this static response needs irreversibility, and relaxation supplies it.

These statements were tested without using Berry curvature, by solving for the density matrix,
$$\partial_t\rho=-\frac i\hbar[H,\rho]+\frac e\hbar\mathbf E\cdot\partial_{\mathbf k}\rho-\frac{\rho-\rho_0}{\tau},$$
to second order in an elliptically polarized field on a gapped honeycomb lattice. In units where $\hbar$, $e$, the bond length and the hopping are one, the relaxation rate is 0.002, the frequency 0.0015, the temperature 0.1 and the Fermi level 0.8. With hoppings that leave one mirror line, $|\mathbf j(2\omega)|=5.2364$ and $|\mathbf j(0)|=3.6290$, and the dipole formulas give the same printed digits. Relative to the formulas the vector differences are about $10^{-5}$ and $4\times10^{-6}$. When $\tau$ is doubled at fixed $\omega\tau$, the second-harmonic current grows as $\tau^{1.000}$; with a hopping term that breaks time reversal the power is 2.001, as expected once the $\tau^2$ term is no longer cancelled.

For the spatial symmetries, let an orthogonal operation $R$ map the crystal onto itself. Then $\varepsilon(R\mathbf k)=\varepsilon(\mathbf k)$. The connection rotates as a vector, up to a gauge gradient without curl, and the curl in two dimensions changes sign under an improper operation, so $\Omega(R\mathbf k)=\det(R)\,\Omega(\mathbf k)$. Differentiation gives $(\nabla\Omega)(R\mathbf k)=\det(R)\,R\,(\nabla\Omega)(\mathbf k)$, and changing the integration variable from $\mathbf k$ to $R\mathbf k$ in the definition of the dipole yields
$$\mathbf D=\det(R)\,R\,\mathbf D.$$
For a mirror line along the unit vector $\hat{\mathbf t}$ with normal $\hat{\mathbf n}$, $\det R=-1$, $R\hat{\mathbf t}=\hat{\mathbf t}$ and $R\hat{\mathbf n}=-\hat{\mathbf n}$. Hence $D_t=-D_t=0$, while $D_n$ is free: the dipole is perpendicular to the mirror line. Two different mirror lines would require $\mathbf D$ to be perpendicular to both, which in a plane means $\mathbf D=0$. A rotation by $\theta\neq0$ requires $(R-1)\mathbf D=0$, and since $\det(R-1)=2-2\cos\theta\neq0$, again $\mathbf D=0$. The planar point groups that permit a dipole are the one without any operation and the one with a single mirror line.

A real layer has operations that also reverse $z$. Reflection in the plane of the layer changes neither $\mathbf k$ nor $\Omega$ and imposes nothing. Combining it with the planar operations shows that a twofold axis lying in the layer acts like a mirror line, and that an inversion centre acts like a half-turn and removes the dipole.

The limit of one mirror line applies to the dipole, not to every second-order current. The general response $j_a=\chi_{abc}E_bE_c$ is a tensor of rank three. A count of the components left free by each of the ten planar point groups gives none for $\mathbf D$ but one for $\chi$ when there is a threefold axis with three mirror lines. Mechanisms outside the present model, such as skew scattering, may use that component, so a second-harmonic signal from such a crystal does not establish a dipole. In the lattice calculation, which has no skew scattering, the second-harmonic current with three mirror lines is $4\times10^{-6}$ of that with one, for the same linearly polarized field.

The symmetry rule does not depend on a constant $\tau$. If $\tau(\mathbf k)$ has the symmetry of the crystal, then at low frequency $\tau\mathbf D$ is replaced by $-\int_k\tau(\mathbf k)\,\Omega\,\partial_{\mathbf k}f_0$, which transforms in the same way. The magnitude changes, but the allowed direction does not.

A closed expression for $\mathbf D$ shows what makes it large. Consider two valleys $s=\pm1$, exchanged by time reversal, with
$$H_s=s\hbar wk_x+\hbar v(sk_x\sigma_x+k_y\sigma_y)+m\sigma_z.$$
Here $v$ is the cone velocity, $w$ the tilt velocity and $m$ half the gap. Complex conjugation turns $H_s(\mathbf k)$ into $H_{-s}(-\mathbf k)$, which is time reversal, and $H_{-s}(-k_x,k_y)=H_s(k_x,k_y)$ is a mirror with its line along $y$. The dipole must then lie along $x$.

The curvature follows from the projector $P=|u\rangle\langle u|$, since $\Omega=i\,\mathrm{Tr}\,P[\partial_xP,\partial_yP]$. This holds because $\partial_aP|u\rangle=(1-P)|\partial_au\rangle$, and the part with $P$ cancels in the commutator. For the upper band $P=\frac12(1+\mathbf n\cdot\boldsymbol\sigma)$, where $\mathbf n=\mathbf d/|\mathbf d|$ and $\mathbf d=(s\hbar vk_x,\hbar vk_y,m)$. The commutator is $\frac i2(\partial_x\mathbf n\times\partial_y\mathbf n)\cdot\boldsymbol\sigma$, and the trace gives
$$\Omega=-\tfrac12\,\mathbf n\cdot(\partial_x\mathbf n\times\partial_y\mathbf n)=-\frac{s\hbar^2v^2m}{2E_0^3},\qquad E_0=\sqrt{\hbar^2v^2k^2+m^2}.$$

With the Fermi energy $\mu$ in the upper band, expand the zero-temperature occupation to first order in the tilt:
$$f_0=\theta(\mu-E_0)-s\hbar wk_x\,\delta(E_0-\mu).$$
The first term is isotropic and multiplies $\partial_x\Omega=\cos\phi\,d\Omega/dk$, whose angular average is zero. This is why an isotropic cone without tilt has no dipole. The second term gives, for one valley,
$$D_x=-\frac{s\hbar w}{4\pi^2}\int_0^{2\pi}\!\cos^2\!\phi\,d\phi\int_0^\infty\! k^2\frac{d\Omega}{dk}\,\delta(E_0-\mu)\,dk=-\frac{s\hbar w}{4\pi}k_F^2\left.\frac{d\Omega}{dE_0}\right|_{\mu}.$$
Here $d\Omega/dE_0=3s\hbar^2v^2m/(2\mu^4)$ and $\hbar^2v^2k_F^2=\mu^2-m^2$. The valley signs multiply to $s^2=1$, so the valleys add. For $g$ equal cones in total,
$$D_x=-\frac{3g}{8\pi}\,\hbar w\,m\,\frac{\mu^2-m^2}{\mu^4}.$$
The dipole vanishes at the band edge, where the Fermi contour shrinks to a point, and falls as $m/\mu^2$ far above it, where the curvature is small. Setting the derivative with respect to $\mu$ to zero gives the largest magnitude at $\mu=\sqrt2\,m$, equal to $3g\hbar w/(32\pi m)$. At this optimum a smaller gap helps, until $2m$ is no longer large compared with $\hbar/\tau$ and the thermal energy.

To first order in the tilt, the cone velocity has dropped out. At this order the same is true for unequal velocities $v_x,v_y$: rescaling the wave vectors to a round cone leaves $\Omega\,d^2k$ unchanged, multiplies $\partial_{k_x}$ by a factor proportional to $v_x$ and the tilt by one proportional to $1/v_x$.

For numbers, take two cones with $m=30$ meV, $\mu=50$ meV, $\hbar v=0.15$ eV nm, $\hbar w=0.03$ eV nm and $\tau=0.1$ ps. The first-order formula gives
$$D_x=-\frac{3\times2}{8\pi}(0.03)(0.03)\frac{0.05^2-0.03^2}{0.05^4}\ \mathrm{nm}=-0.055\ \mathrm{nm}.$$
Keeping the full tilt changes this to $-0.0543$ nm, and thermal averaging at 50 K to $-0.0517$ nm. A direct area integral of $f_0\,\partial_x\Omega$ gives the same value.

Apply a low-frequency field of amplitude $E=100$ V/cm along $x$, perpendicular to the mirror line. Then $\boldsymbol{\mathcal E}\times\hat{\mathbf z}=-E\hat{\mathbf y}$, and because $D_x$ is negative the current is along $+y$:
$$j_y(2\omega)=-\frac{e^3\tau}{2\hbar^2}D_xE^2=96\ \mu\mathrm{A/m}.$$
With open transverse contacts, charge builds up until the conduction current cancels $j_y$. For the sheet conductivity along $y$, $\sigma=0.1955$ mS from the same bands and $\tau$ at 50 K, and a width $W=1\ \mu$m, the voltage amplitude is
$$V_H=\frac{j_yW}{\sigma}=\frac{(95.6\times10^{-6})(10^{-6})}{1.955\times10^{-4}}\ \mathrm V=0.49\ \mu\mathrm V.$$
It grows as the square of the driving field. Turned along the mirror line, the same field would give no dipole current. At 1 THz the second-harmonic current is reduced by the factor $1/\sqrt{1+\omega^2\tau^2}=0.85$.

The parameters are illustrative, chosen with gated monolayer WTe$_2$ in mind but not fitted to a sample; they correspond to a carrier density of $1.3\times10^{12}$ cm$^{-2}$ and a mobility of about 960 cm$^2$/Vs. The monolayer in its distorted 1T′ structure has an inversion centre, so a dipole requires something that removes it, such as an electric field normal to the layer; one mirror line then remains. The real pockets are neither round nor purely conical. Halving the $y$ velocity at fixed Fermi energy leaves the dipole unchanged to the printed three decimals but halves the conductivity along $y$, which would double $V_H$. A second spin branch of opposite mass changes the dipole by only $-0.2$ % if its half-gap is taken as 70 meV, but only because it then lies above the Fermi energy and is almost empty. With a half-gap of 40 meV the first-order formula has it cancel three quarters of the dipole, and with equal and opposite masses, as when inversion is restored, the cancellation is complete. The size of the dipole in such a layer therefore depends on the splitting that the normal field produces, which is assumed here and not computed.

A further assumption is that scattering merely relaxes the occupation. It also displaces the electron. The centre of a wave packet with amplitude $c(\mathbf k)$ is $\mathbf A-\partial_{\mathbf k}\arg c$. For a short-range impurity at the origin the scattered amplitude contains $\langle u'|u\rangle c(\mathbf k)$, with the prime marking the final state. Apart from free motion, stationary phase places the incoming packet at $\mathbf A+\partial\arg\langle u'|u\rangle$ and the outgoing one at $\mathbf A'-\partial'\arg\langle u'|u\rangle$. The side jump is their difference:
$$\delta\mathbf r=\mathbf A'-\mathbf A-(\partial+\partial')\arg\langle u'|u\rangle.$$
Weighted with a scattering rate of order $1/\tau$ and the second-order occupation, proportional to $\tau^2$, it gives a current of order $\tau$, the same as the dipole term. For short-range impurities at zero temperature, with scattering between the two cones left out and the mean outgoing rate set equal to $1/\tau$, this current is $-0.41$ times the dipole current. Including it alone would lower $V_H$ from 0.49 to about 0.29 $\mu$V. The ratio depends on this identification of $\tau$. The overlap $|\langle u'|u\rangle|^2$ favours forward scattering, so for an untilted cone the transport time exceeds the inverse outgoing rate by the factor $2(\mu^2+m^2)/(\mu^2+3m^2)\approx1.3$, and taking $\tau$ as the transport time enlarges the ratio by that factor. The estimate shows only that the side jump is comparable to the dipole term and opposes it. Skew scattering and the effect of side jumps on the occupation are not included, so neither voltage predicts a measured total.

The remaining approximations can be judged from their small parameters. The level broadening $\hbar/\tau=6.6$ meV is 0.11 of the gap, and $1/(k_F\ell)=0.21$ for mean free path $\ell$, so the semiclassical picture itself is only moderately accurate here. The field shifts the Fermi sea by 0.6 % of $k_F$, which supports stopping at second order. For an assumed energy relaxation time of 10 ps the heat per carrier is 0.05 meV, against a thermal energy of 4.3 meV. Tunnelling across the gap is suppressed by an exponent $\pi m^2/(\hbar veE)\approx1900$. The numerical output below gives the individual values.

## Table of computed values

```
LATTICE (hbar = e = bond length = hopping = 1)
relaxation rate 0.002, frequency 0.0015, kT 0.1, level 0.8
three mirrors: D_x = 0.000000, D_y = -0.000000 (bond lengths)
one mirror: D_x = -0.022618, D_y = 0.000000 (bond lengths)
no mirror: D_x = -0.008426, D_y = 0.003269 (bond lengths)
one mirror: density matrix |j(2w)| = 5.2364, dipole formula 5.2364
one mirror: density matrix |j(0)| = 3.6290, dipole formula 3.6290
one mirror: relative differences 9.8e-06, 3.7e-06
no mirror: density matrix |j(2w)| = 1.7649, dipole formula 1.7649
no mirror: density matrix |j(0)| = 1.0336, dipole formula 1.0336
no mirror: relative differences 2.2e-05, 8.4e-06
linear field, |j(2w)| three mirrors / one mirror = 4.4e-06
power of tau at fixed w tau: with time reversal 1.000, without 2.001
PLANAR POINT GROUPS: free components of D, of the full response
rotation order 1, mirror lines 0: 2, 6
rotation order 1, mirror lines 1: 1, 3
rotation order 2, mirror lines 0: 0, 0
rotation order 2, mirror lines 2: 0, 0
rotation order 3, mirror lines 0: 0, 2
rotation order 3, mirror lines 3: 0, 1
rotation order 4, mirror lines 0: 0, 0
rotation order 4, mirror lines 4: 0, 0
rotation order 6, mirror lines 0: 0, 0
rotation order 6, mirror lines 6: 0, 0
TILTED CONES (rough parameters, regime of gated monolayer WTe2)
half-gap 30 meV, Fermi energy 50 meV, cones 2
hbar v = 0.15 eV nm, hbar w = 0.03 eV nm, tau = 0.1 ps
temperature 50 K, kT = 4.31 meV
field amplitude 100 V/cm, width 1 um
dipole D_x, first order in tilt, 0 K: -0.05500 nm
dipole D_x, all orders in tilt, 0 K: -0.05427 nm
dipole D_x, all orders in tilt, at temperature: -0.05171 nm
same dipole from area integral: -0.05171 nm
carrier density 1.278e+12 cm^-2
sheet conductivity 0.1955 mS
mobility 955 cm2/Vs
sheet current density j_y(2w) for field along x: 95.61 uA/m
second-harmonic Hall voltage amplitude 0.4890 uV
current reduction factor at 1 THz: 0.847
NEGLECTED EFFECTS
side-jump accumulation / dipole current: -0.413
second spin branch (half-gap 70 meV) / dipole: -0.205 %
halved y velocity: dipole x 1.000, conductivity x 0.500
Fermi wave number 0.2667 nm^-1, mean free path 18.23 nm
1/(k_F path) = 0.206
level broadening hbar/tau = 6.58 meV, over gap 0.110
Fermi-sea shift / k_F = 0.570 %
tunnelling exponent pi m^2/(hbar v e E) = 1885
heat per carrier for 10 ps energy relaxation: 0.0478 meV
```
